Additive, short-ranged layer energies of insulating superlattices at fixed displacement field

In a model superlattice with sixteen polar layers per period, one layer is replaced by another species. If the displacement field is held fixed, the dipole eight layers away changes by 3.6×10⁻¹¹ e nm. If instead the voltage across the period is held at zero, the same dipole changes by 2.4×10⁻³ e nm, which is more than either nearest neighbour changes at fixed displacement field, at most 1.3×10⁻³ e nm. The two experiments differ in the electrical boundary condition alone. The first condition removes the one part of the Coulomb interaction that does not fade with distance, and the energy of a long stack can then be assembled from slabs of a few layers.

Let the layers s₁…s_N of one period be stacked along z, with in-plane cell area S held fixed, the same structure in every in-plane cell, and no free charge inside. Hartree units are used, and D is counted as a charge per area,

D = E/4π + P,  d = SD,

so that d is a charge per in-plane cell. A layer is a neutral group of nuclei and electronic Wannier charge. Its dipole p_j does not depend on the origin because its charge is zero. Its height is h_j, the period is c = Σ_j h_j, the volume is Ω = Sc, and P = Σ_j p_j/Ω. The normal stress is zero, so the heights are free to relax.

Let E₀(x) be the energy at zero macroscopic field, where x stands for the electronic state, the ionic positions and the heights. The macroscopic field E = 4π(D − P) adds ΩE²/8π, hence

U(d) = min_x { E₀(x) + 2πΩ(D − P)² }.

Inserting D = d/S and P = Σp_j/(Sc) gives

2πΩ(D − P)² = (2π/Sc)(cd − Σ_j p_j)².

At the minimum a first-order change of x costs nothing, so only the explicit d is differentiated:

dU/dd = (4π/S)(cd − Σ_j p_j) = 4π(D − P)c = Ec = V.

The slope of U is the voltage drop across the period. Since c and the total dipole are sums over layers,

V = Σ_j v_j,  v_j = (4π/S)(d h_j − p_j).

This additivity is an identity. It would be of little use if p_j and h_j depended on the whole stack, so what remains is to show that at fixed d they depend on their surroundings alone. Moving the boundary between two layers shifts voltage from one to the other; the sum is unaffected.

Split the Coulomb energy by in-plane wavevector G. For G = 0 the planar-averaged bound charge obeys ρ̄ = −dP̄/dz, and Poisson's equation dE/dz = 4πρ̄ makes E(z)/4π + P̄(z) constant. That constant is D, so the field at height z is fixed by the polarization at the same height, and the energy is

S∫E²dz/8π = 2πS∫(D − P̄(z))²dz.

Write P̄ = Σ_j P̄_j, where P̄_j is minus the integral of the charge of layer j from below. It vanishes outside the layer because the layer is neutral, and integration by parts gives S∫P̄_j dz = S∫zρ̄_j dz = p_j. Expanding the square,

2πS∫(D − P̄)²dz = (2π/S)cd² − (4π/S)d Σ_j p_j + 2πS Σ_ij ∫P̄_i P̄_j dz.

The last term couples two layers only where their extents along z overlap. Neutral layers that do not overlap have no G = 0 interaction at fixed D, at any distance.

The zero-field energy follows by subtracting (2π/Sc)(cd − Σp_j)². The terms in d² and d cancel, and what is left over is

−(2π/Ω)(Σ_j p_j)².

Each pair of layers is now coupled by −4πp_i p_j/Ω, whatever its separation. This is the long-range term behind the second experiment.

For G ≠ 0 the potential of a charged plane solves φ″ = G²φ away from the plane and decays as e^{−G|z|}. A square lattice of unit charges produces, above one of its sites, the G ≠ 0 potential Σ_G(2π/SG)e^{−Gz}. Two planes of vertical dipoles therefore interact with energy p₁p₂∂²φ/∂z₁∂z₂ = −p₁p₂φ″(z), that is,

−p₁p₂ Σ_{G≠0} (2πG/S) e^{−Gz}.

In the example, with cell side a = 0.39 nm and background permittivity 5, the coefficient is −1.59, −2.7×10⁻³ and −5.0×10⁻⁶ eV/(e nm)² at one, two and three cells. The smallest G is 2π/a, so each further cell brings a factor near e^{−2π}.

Short-ranged forces do not by themselves guarantee a short-ranged response, because a disturbance can be handed on from layer to layer. Let H be a Hermitian matrix whose elements fall off exponentially with |i−j| and whose lowest eigenvalue is λ > 0. Pick a site k and multiply row i of H by e^{μ|i−k|} and column j by e^{−μ|j−k|}. Each element changes by at most |H_ij|(e^{μ|i−j|} − 1), since | |i−k| − |j−k| | ≤ |i−j|. The norm of the change Δ is no larger than the largest row sum of these bounds, and for small enough μ > 0 that sum is at most λ/2. Then H + Δ = H(1 + H⁻¹Δ) with ‖H⁻¹Δ‖ ≤ 1/2, so its inverse has norm at most 2/λ. The element (i,k) of that inverse is e^{μ|i−k|}(H⁻¹)_ik, and therefore

|(H⁻¹)_ik| ≤ (2/λ) e^{−μ|i−k|}.

The same argument holds for z − H with complex z if λ is replaced by the distance from z to the spectrum.

Apply this first to the electrons, in mean field with a local or semilocal exchange-correlation potential. The density matrix is the contour integral of (z − H)⁻¹/2πi around the occupied levels. If there is a gap, the contour can stay half a gap away from every level, and the density matrix decays exponentially. So does the density response χ_ij, which is a contour integral of products of two such resolvent elements.

The electrons also generate the G = 0 field, which has to be found self-consistently. Let x_l be the potential drop across the gap l between neighbouring atomic planes and Q_k the charge per cell below gap k. A drop x_l shifts the potential of all planes below l, so the charge responds as δQ_k = −Σ_l K_kl δx_l with

K_kl = −Σ_{i≤k} Σ_{j≤l} χ_ij.

A uniform potential shift moves no charge, Σ_jχ_ij = 0. For k < l the inner sum therefore equals −Σ_{j>l}χ_ij, in which i and j are on opposite sides of the whole stretch from k to l. Hence K_kl is exponentially small in |k−l|; for k > l charge conservation, Σ_iχ_ij = 0, does the same. At fixed d the field obeys x_k = C(d + Q_k), with C = 4πg/S for plane spacing g, so a source s produces

(1 + CK) δx = s.

K has no negative eigenvalue, because χ has no positive one. The matrix 1 + CK is thus short-ranged with eigenvalues of at least 1, and its inverse decays. The G ≠ 0 and exchange-correlation kernels add short-ranged terms, for which stability of the electronic ground state has to be assumed.

With the electrons eliminated, the energy is a function F of ionic coordinates and layer heights y, with exponentially decaying second derivatives. Heights must be used rather than absolute positions, because a rigid shift of half the crystal would otherwise appear as a displacement that does not decay. If the Hessian H = F_yy at fixed D is positive, the inverse bound applies again. For two parameters α and β that act on distant parts of the stack, the relaxed energy F* has ∂F*/∂α = F_α by stationarity, and y_β = −H⁻¹F_yβ, so

∂²F*/∂α∂β = F_αβ − F_αy H⁻¹ F_yβ.

Both terms fall off exponentially with the distance between the two parts.

Now let F(s₁…s_m) be the relaxed energy of a free slab at the same d, without the field energy of the vacuum around it. The cost of attaching s₁ to the others is

Δ_m = F(s₁…s_m) − F(s₂…s_m).

Let α bring layer s₁ from far away into contact, and let β do the same for s_m at the other end. A detached neutral layer at the same D has no G = 0 interaction with the slab, so its own energy cancels in the differences. Terms that depend on one end only cancel in Δ_m − Δ_{m−1}, which is therefore the double integral of ∂²F*/∂α∂β, of order e^{−κm}. Summing the geometric series, Δ_m differs from its limit for a thick slab by O(e^{−κm}). This requires a path of attachment along which the gap stays open and the Hessian positive. Where cutting a layer free would make its surface metallic, another gapped path, or another choice of layer boundaries, is needed.

Adding one full period to a thick slab leaves both surfaces as they were and adds U(d). Adding it layer by layer costs the sum of N such terms, so

U(d) = Σ_i [F(s_i…s_{i+m−1}) − F(s_{i+1}…s_{i+m−1})] + O(N e^{−κm}),

with cyclic indices. For m = 2 this is Σ_i[F(s_i s_{i+1}) − F(s_{i+1})]: pairs of layers, with the doubly counted layer removed. Differentiation with respect to d gives the same rule for V. The individual terms are not unique, since adding f(s_i…) − f(s_{i+1}…) leaves the cyclic sum unchanged.

If the stack consists of thick blocks of n_A and n_B layers, most terms lie deep inside a block and equal the bulk energy u_A(d) or u_B(d), and the rest collect into an interface energy γ(d):

U = n_A u_A(d) + n_B u_B(d) + γ(d).

Near the bulk minima write u_s = u_s⁰ + (d − d_s)²/2C_s. If γ is neglected, V = 0 requires Σ_s n_s(d − d_s)/C_s = 0, or

d = (n_A d_A/C_A + n_B d_B/C_B)/(n_A/C_A + n_B/C_B).

These are capacitors in series, each with its own spontaneous charge, and the stiffer layer has the larger weight. The formula holds only while d stays close to both d_A and d_B. When a polar material is stacked with a soft non-polar one, d can lie far from one of the minima, and the full curves u_A(d) and u_B(d) are needed.

The example stack is AAABCAABCC. Each layer carries a polar dipole and a height, with energy

Σ_j [½k p_j² + ¼b p_j⁴ + ½K(h_j − h⁰)² − g p_j²(h_j − h⁰)] + J Σ_j p_j p_{j+1} − ½Σ_j β(p_j + p_{j+1}),

to which the full dipole Coulomb energy at fixed d is added, with 4π replaced by 1/ε₀ε_b in engineering units. The chosen inputs for A, B and C are k = 20, 34, 27 eV/(e nm)² and h⁰ = 0.400, 0.390, 0.395 nm. Common to all are b = 1100 eV/(e nm)⁴, g = 300 eV/(e² nm³), J = −6 eV/(e nm)², and K equal to 300 GPa times the cell side. The interface bias β is 0.05, 0.03 and 0.02 V/nm for the upward orders AB, BC and CA, and changes sign when the order is reversed.

The plane-by-plane Coulomb energy was tested on the relaxed period AABC at D = 20 μC/cm². It gives −0.216396 eV, and so does a three-dimensional Ewald sum at zero average field with the macroscopic field energy added. At the same D, where d = 0.1899 e, the ten-layer stack has a numerical slope dU/dd of −0.25456 V, equal to the sum of its layer drops to the digits given.

The free-slab terms with m = 4 at this D are, in meV and in the order of the starting layer,

−22.53, −22.19, −20.21, 5.57, −8.85,
−22.19, −20.18, 5.87, −4.63, −8.88.

They add up to −118.23 meV; direct relaxation of the periodic stack gives −118.52 meV. The second and sixth terms agree because both belong to the sequence AABC. Other pairs show the loss of memory. ABCA and ABCC differ in the fourth layer, and their terms differ by 0.03 meV. BCAA and BCCA differ in the third layer, by 0.30 meV. CAAA and CCAA differ in the second, by 4.25 meV.

Over six values of D from −20 to 30 μC/cm², the largest error of U relative to the periodic calculation is 71, 6.0, 0.44, 0.033, 0.0025 and 0.0002 meV per layer for m = 1 to 6. Each added layer gains a factor of 11 to 14. The dipole response in the sixteen-layer host at fixed D falls by a factor of 12.8 per layer (1.26×10⁻³, 9.86×10⁻⁵, 7.72×10⁻⁶ e nm at the first three neighbours). The similarity is expected from the mixed derivative, in which H⁻¹ enters once. The general bound is weaker: for a twelve-layer slab at 20 μC/cm² it guarantees a decay exponent of 1.1 per layer, against 2.5 seen in the host.

Voltage drops are equally local. The first B layer of the stack, with its two neighbours on each side, forms the group AABCA and drops 117.4 mV at 20 μC/cm². In another stack that shares this group but has B in place of A at both third neighbours, and B in place of C five layers away, it drops 117.7 mV. Replacing the neighbouring C by B in the original stack gives 132.3 mV.

At zero voltage the sixteen-layer host behaves differently because d itself must move. If the new layer adds δV at fixed d, then to first order δd = −δV/(dV/dd), and every distant layer follows by (∂p/∂d)δd. Since dV/dd grows in proportion to the number of layers, this shift scales as 1/N for a long period but does not depend on distance. The numbers show the two parts: the far shift of −2.41×10⁻³ e nm plus the local −1.26×10⁻³ gives −3.67×10⁻³, and the neighbour above the new layer changes by −3.68×10⁻³. Clamping the total thickness has a similar effect on the heights, because a common force then acts on all layers. At fixed D, the height eight layers away changes by 7×10⁻⁴ nm with the thickness clamped and by 2×10⁻¹² nm at zero stress.

Setting the m = 4 voltage to zero predicts the spontaneous states of the ten-layer stack: D = 21.62 and −20.82 μC/cm², both within 0.01 μC/cm² of the full calculation. The wells lie 120.5 and 89.3 meV per stack cell below U(0). They are unequal because the sequence with its interface bias is not symmetric under reversal of z; for the same reason V is −86 mV at D = 0.

The dipole model has no explicit electrons, so the electronic part was tested separately on the eight-layer slab AABCABCC. It has two orbitals and two electrons per layer, nearest-neighbour hopping of 1.5 eV, a level splitting of 6 eV before small species shifts, and a self-consistent planar field. For a finite slab the sum runs over all groups of m layers minus their overlaps of m−1 layers. For |d| up to 0.01 e, the largest error of the slab energy is 16, 0.10, 8×10⁻⁴ and 6×10⁻⁶ meV for m = 2 to 5. At d = 0.01 e the gap is 6.2 eV, and the charge-response kernel K_kl four layers away is 3×10⁻⁸ of its local value. This range of d is only about 1 μC/cm². The model has a permittivity near 1.4 and no ions to screen the field, so its gap is down to 2.1 eV at d = 0.03 e. The decay slows as the gap shrinks: with the splitting reduced to 1.5 eV, for a gap near 4 eV, the error at m = 5 is 7×10⁻⁴ meV.

The parameters of the dipole model lie in the rough regime of titanate superlattices such as BaTiO₃/SrTiO₃: a cell side near 0.39 nm, an electronic permittivity of about 5 and a polarization of some tens of μC/cm². The gap of these oxides is roughly 3 eV, about half that of the electronic test model, and this smaller value is used in the following estimates. In the up state the largest layer field is 3.8 MV/cm, which is high, comparable with rough breakdown fields of good oxide films. The layer fields largely compensate, however, and the potential varies by 0.28 V through the stack, well below the gap. A uniform field of 3.8 MV/cm, with a 3 eV gap and the free-electron mass, at both band edges, would give a two-band WKB tunnelling exponent of about 55. Away from the wells the fields are larger: at 30 μC/cm² they reach 9 MV/cm in the periodic stack and 14 MV/cm in the free six-layer slabs, so these points are reference calculations rather than states a film is likely to sustain. In a long stack with V ≠ 0 the potential eventually exceeds the gap, and U(d) then describes a metastable state with tunnelling neglected.

Real films depart from the model first through temperature and domains. A first estimate adds 3bk_BT/k_loc = 0.95 eV/(e nm)² to k at 300 K, which lowers the up state from 21.6 to 20.1 μC/cm². It takes for k_loc the stiffness per cell of a layer whose dipoles all move together. Parallel dipoles side by side repel, so a single dipole is softer than this, and patterns that vary in the plane can be softer still. The thermal shift can therefore be several times larger, and the values given here should be read as zero-temperature results. Domains can change the result altogether. At average D = 0, a fraction 20.82/(21.62 + 20.82) = 0.49 of up domains would have the energy −0.49×120.5 − 0.51×89.3 ≈ −105 meV per stack cell relative to the uniform state, before the cost of walls and stray fields. The wells themselves are not the lowest states of this model: with J acting along columns and only the dipole coupling within a plane, a checkerboard of up and down columns lies about 420 meV per stack cell below U(0). At the wells as well as between them, U(d) therefore describes a film kept uniform in the plane, free of domains and of finer patterns.

Two further conditions limit the theorem. If an interface carries uncompensated charge q per cell, D is no longer uniform: the layers above it see d + q, and the slabs must be computed at those values. Dispersion forces, absent from the mean-field energy, have a power-law tail. Summing −C₆/r⁶ over a plane of atoms gives

−(C₆/S)∫2πR dR/(R² + z²)³ = −πC₆/(2Sz⁴).

At fixed spacing, most of this energy depends only on the composition. The part that depends on the order of the layers is quadratic in the polarizability contrast. For a 10% contrast between species and a rough excitation energy of 10 eV, its unscreened size at four cells is 0.009 meV, while the full attraction is about a hundred times larger. Slabs with m = 5 miss the pairs five or more cells apart. For the example stack, with a 10% contrast between A and B and C midway, the missed attraction is about 0.8 meV per layer, nearly all of it fixed by the composition. Its order-dependent part is about 1×10⁻⁴ meV per layer, below the truncation error for m = 5 and comparable with that for m = 6; since it falls only as a power of m, it limits the accuracy of longer slabs. The remaining values are in the numerical output.

Values computed for the example and the checks

```
cell side 0.39 nm, background permittivity 5.0
stack AAABCAABCC; D = 20 uC/cm2 is d = 0.18987 e
Coulomb energy AABC: planes -0.21639618, Ewald -0.21639618 eV
plane coupling, 1,2,3 cells: -1.59e+00 -2.69e-03 -5.00e-06 eV/(e nm)^2
at 20 uC/cm2: dU/dd -0.254560 V, sum of v_j -0.254561 V
m=1: max error U 7.14e+01 meV/layer, V 3.87e+03 mV/stack
m=2: max error U 5.95e+00 meV/layer, V 2.63e+02 mV/stack
m=3: max error U 4.41e-01 meV/layer, V 2.13e+01 mV/stack
m=4: max error U 3.25e-02 meV/layer, V 2.00e+00 mV/stack
m=5: max error U 2.46e-03 meV/layer, V 1.86e-01 mV/stack
m=6: max error U 2.15e-04 meV/layer, V 1.72e-02 mV/stack
D (uC/cm2); U-U(0) full, m=4 (meV); V full, m=4 (mV)
 -20   -88.774   -88.514    122.00    120.97
 -10   -36.367   -36.256    704.92    703.02
   0     0.000     0.000    -85.92    -85.78
  10   -52.232   -52.102   -863.35   -861.35
  20  -118.468  -118.187   -254.56   -253.56
  30   -49.979   -49.655   1938.29   1938.32
m=4 energy terms at 20 uC/cm2 (meV):
-22.53 -22.19 -20.21 5.57 -8.85
-22.19 -20.18 5.87 -4.63 -8.88
their sum -118.233, full -118.515 meV
spontaneous D up: full 21.621, m=4 21.617 uC/cm2
  U there minus U(0): -120.48 meV per stack cell
spontaneous D down: full -20.824, m=4 -20.818 uC/cm2
  U there minus U(0): -89.26 meV per stack cell
drop of layer B: 117.366 mV; third neighbours changed 117.714 mV
  nearest neighbour changed 132.315 mV
host A: spontaneous D 26.752 uC/cm2
dipole change at 1,2,3,8 layers (e nm):
  fixed D: -1.26e-03 -9.86e-05 -7.72e-06 -3.55e-11
  zero voltage: -3.68e-03 -2.51e-03 -2.42e-03 -2.41e-03
height change at 8 layers: free -2.2e-12, clamped 7.0e-04 nm
decay per layer: bound 1.099, host response 2.547
electron slab AABCABCC: hop 1.5, splitting 6.0 eV
  error for m=2..5: 1.57e+01 1.02e-01 7.59e-04 6.24e-06 meV
  gap at d=0.01 e: 6.176 eV; kernel 4 layers off / local 3.3e-08
largest layer field 3.81 MV/cm; potential swing 0.276 V
rough gap 3.0 eV: tunnelling exponent 55
300 K: kT 25.85 meV, stiffening 0.950 eV/(e nm)^2
  D up then 20.07 uC/cm2 (local estimate)
dispersion, 4 cells, 10% contrast, 10 eV: 8.6e-03 meV
```
